# The Long-Range Tail in Constrained RPA and V/U for Oxides: a program that tests the result

```python
"""Constrained RPA: long-range tail of the partially screened interaction W_r.

Result under test: if all transitions inside a partly filled, energetically
separate target band are removed from the RPA polarization, then
    W_r(R) -> e^2 / (eps_r R),  eps_r = 1 + 4 pi e^2 alpha / a^3,
where P_r(q) = -alpha q^2 at small q. With the metallic part restored the
tail disappears. A second part estimates on-site U and neighbour V.

Symbols: a lattice constant, sigma width of the Gaussian site density
exp(-r^2/(2 sigma^2)), P_d target-target polarization, P_r all the rest,
v bare interaction. Lattice wave vectors k, q are in units of 1/a.
Energies in eV, lengths in angstrom, e^2 in eV angstrom (Gaussian units).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erf, erfcx, expit

e2 = const.e / (4 * np.pi * const.epsilon_0) * 1e10
bohr = const.physical_constants["Bohr radius"][0] * 1e10
a, sigma = 4.0, 0.5

# ---------- lattice model: orbitals s (target), px, py, pz (full), c (empty)
E_s, E_p, E_c = 0.0, -4.5, 8.0
t_s, t_p, t_c = -0.3, 0.1, -0.2
t_sp, t_cp = 1.2, 1.0
kT, filling, N = 0.15, 0.6, 20
TARGET = 3                       # band index, counted from the lowest band
group = [0, 0, 0, 1, 2]          # full, full, full, target, empty


def hamiltonian(k):
    H = np.zeros(k.shape[:-1] + (5, 5), complex)
    c = np.cos(k).sum(-1)
    H[..., 0, 0] = E_s + 2 * t_s * c
    H[..., 4, 4] = E_c + 2 * t_c * c
    for i in range(3):
        H[..., 1 + i, 1 + i] = E_p + 2 * t_p * c
        for orb, hop in ((0, t_sp), (4, t_cp)):
            H[..., orb, 1 + i] = 2j * hop * np.sin(k[..., i])
            H[..., 1 + i, orb] = -2j * hop * np.sin(k[..., i])
    return H


axis = 2 * np.pi * np.arange(N) / N
kgrid = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1)
E, C = np.linalg.eigh(hamiltonian(kgrid))
Cdag = np.conj(np.swapaxes(C, -1, -2))
gap_low = E[..., 3].min() - E[..., 2].max()
gap_high = E[..., 4].min() - E[..., 3].max()
assert gap_low > 0.5 and gap_high > 0.5


def fermi(energy, mu):
    return expit(-(energy - mu) / kT)


def electrons(mu):
    return 2 * fermi(E, mu).sum(-1).mean()


mu = brentq(lambda m: electrons(m) - 6 - filling, -3.0, 5.0, xtol=1e-12)
f = fermi(E, mu)


def polarization(E2, C2):
    """Return (P_r, P_d) in 1/eV per cell from the explicit band sum."""
    f2 = fermi(E2, mu)
    overlap2 = np.abs(Cdag @ C2) ** 2
    dE = E[..., :, None] - E2[..., None, :]
    df = f[..., :, None] - f2[..., None, :]
    close = np.abs(dE) < 1e-6
    slope = -(f * (1 - f) / kT)[..., :, None]
    ratio = np.where(close, slope, df / np.where(close, 1.0, dE))
    table = 2 * (ratio * overlap2).mean(axis=(0, 1, 2))
    P_d = table[TARGET, TARGET]
    return table.sum() - P_d, P_d


def polarization_at(q):
    return polarization(*np.linalg.eigh(hamiltonian(kgrid + q)))


# Perturbation formula for alpha (in units a^2/eV)
h = 1e-4
step = np.array([h, 0, 0])
dH = (hamiltonian(kgrid + step) - hamiltonian(kgrid - step)) / (2 * h)
vel2 = np.abs(Cdag @ dH @ C) ** 2
alpha = 0.0
for n in range(5):
    for m in range(n + 1, 5):
        if group[n] != group[m]:
            term = (f[..., n] - f[..., m]) * vel2[..., n, m]
            alpha += 4 * (term / (E[..., m] - E[..., n]) ** 3).mean()
eps_lat = 1 + 4 * np.pi * e2 / a * alpha

# Small-q polarization from its definition, in two directions
q_small = 0.05
directions = [np.array([1.0, 0, 0]), np.ones(3) / np.sqrt(3)]
small = [polarization_at(q_small * d) for d in directions]
alpha_q = [-p[0] / q_small ** 2 for p in small]
for value in alpha_q:
    assert abs(value / alpha - 1) < 0.01     # next order is (q a)^2

# The intraband part is the compressibility dn/dmu
P_r0, P_d0 = polarization(E, C)
dn_dmu = (electrons(mu + 1e-3) - electrons(mu - 1e-3)) / 2e-3
assert abs(-P_d0 / dn_dmu - 1) < 1e-3
assert abs(P_r0) < 1e-6 * abs(P_d0)

# Bare interaction between Gaussian site charges, lattice transform
g = 2 * np.pi * np.arange(-7, 8)
G = np.stack(np.meshgrid(g, g, g, indexing="ij"), -1).reshape(-1, 3)


def bare_q(q):
    k2 = ((G + q) ** 2).sum(-1)
    return 4 * np.pi * e2 / a * (np.exp(-k2 * (sigma / a) ** 2) / k2).sum()


# All q of the grid, using cubic symmetry
irreducible = {}
for i in range(N // 2 + 1):
    for j in range(i + 1):
        for l in range(j + 1):
            shift = (-i, -j, -l)
            E2 = np.roll(E, shift, axis=(0, 1, 2))
            C2 = np.roll(C, shift, axis=(0, 1, 2))
            P_r, P_d = polarization(E2, C2)
            q = 2 * np.pi * np.array([i, j, l]) / N
            inv_v = 0.0 if i == 0 else 1 / bare_q(q)
            irreducible[(i, j, l)] = (P_r, P_d, inv_v)
data = np.zeros((N, N, N, 3))
for idx in np.ndindex(N, N, N):
    key = tuple(sorted((min(x, N - x) for x in idx), reverse=True))
    data[idx] = irreducible[key]
Pr, Pd, inv_v = data[..., 0], data[..., 1], data[..., 2]


def to_real_space(Wq, n):
    return (Wq * np.cos(kgrid[..., 0] * n)).mean()


# W_r minus v/eps_r is bounded at q = 0; its angular mean is used there
def remainder(P, v):
    return v / (1 - P * v) - v / eps_lat


rest = np.zeros((N, N, N))
mask = inv_v > 0
rest[mask] = remainder(Pr[mask], 1 / inv_v[mask])
origin = [remainder(p[0], bare_q(q_small * d))
          for p, d in zip(small, directions)]
rest[0, 0, 0] = 0.4 * origin[0] + 0.6 * origin[1]
W_tenth = 1 / (inv_v - Pr - 0.1 * Pd)
W_full = 1 / (inv_v - Pr - Pd)

rows = []
for n in range(1, 7):
    R = n * a
    Wr = e2 * erf(R / (2 * sigma)) / R / eps_lat + to_real_space(rest, n)
    scale = eps_lat * R / e2
    rows.append((n, Wr, scale * Wr, scale * to_real_space(W_tenth, n),
                 scale * to_real_space(W_full, n)))
for n, _, removed, tenth, full in rows:
    if n >= 3:
        assert abs(removed - 1) < 1 / n ** 2   # correction of order (a/R)^2
    if n >= 4:
        assert abs(full) < 0.15
assert abs(rows[-1][3]) < 0.3

# ---------- estimate of U and V for a typical oxide
eps_r, n_electrons = 5.0, 18
k_F = (3 * np.pi ** 2 * n_electrons / a ** 3) ** (1 / 3)
q_TF = np.sqrt(4 * k_F / (np.pi * bohr))


def estimate(eps, width):
    """Closed forms: bare U0, screened U, neighbour V, inverse length mu_s."""
    mu_s = q_TF * np.sqrt(eps / (eps - 1))
    U0 = e2 / (np.sqrt(np.pi) * width)
    x = mu_s * width
    U = U0 * (1 - (1 - 1 / eps) * np.sqrt(np.pi) * x * erfcx(x))
    return U0, U, e2 / (eps * a), mu_s


def eps_q(q, eps):
    return 1 + 1 / (1 / (eps - 1) + (q / q_TF) ** 2)


def momentum_integral(R, eps, width):
    def integrand(q):
        return (np.sinc(q * R / np.pi) * np.exp(-(q * width) ** 2)
                / eps_q(q, eps))
    return 2 * e2 / np.pi * quad(integrand, 0, 8 / width, limit=400)[0]


def real_space_U(eps, width, mu_s):
    def integrand(r):
        density = np.exp(-(r / (2 * width)) ** 2)
        density /= (4 * np.pi * width ** 2) ** 1.5
        W_times_r = e2 * (1 / eps + (1 - 1 / eps) * np.exp(-mu_s * r))
        return 4 * np.pi * r * density * W_times_r
    return quad(integrand, 0, 16 * width)[0]


cases = [(5.0, 0.5), (4.0, 0.5), (6.0, 0.5), (8.0, 0.5),
         (5.0, 0.4), (5.0, 0.6)]
results = []
for eps, width in cases:
    U0, U, V, mu_s = estimate(eps, width)
    V_num = momentum_integral(a, eps, width)
    assert abs(momentum_integral(0.0, eps, width) / U - 1) < 1e-6
    assert abs(real_space_U(eps, width, mu_s) / U - 1) < 1e-6
    assert abs(V_num / V - 1) < 0.02   # short-range part neglected in V
    results.append((eps, width, U0, U, V, V_num, mu_s))

# ---------- output
print(f"e^2 = {e2:.4f} eV angstrom; Bohr radius = {bohr:.5f} angstrom")
print(f"lattice constant a = {a:.1f} angstrom, sigma = {sigma:.1f} angstrom")
print("LATTICE MODEL")
print(f"site energies s, p, c = {E_s}, {E_p}, {E_c} eV")
print(f"same-orbital hoppings s, p, c = {t_s}, {t_p}, {t_c} eV")
print(f"hoppings s-p, c-p = {t_sp}, {t_cp} eV")
print(f"kT = {kT} eV, target filling = {filling} electrons per cell")
print(f"grid = {N} x {N} x {N}; chemical potential = {mu:.4f} eV")
print(f"gap full-target = {gap_low:.3f} eV")
print(f"gap target-empty = {gap_high:.3f} eV")
print(f"alpha, perturbation formula = {alpha * a**2:.5f} angstrom^2/eV")
print(f"small q used = {q_small / a:.4f} 1/angstrom")
print(f"alpha, sum at small q [100] = {alpha_q[0]*a**2:.5f} angstrom^2/eV")
print(f"alpha, sum at small q [111] = {alpha_q[1]*a**2:.5f} angstrom^2/eV")
print(f"eps_r of lattice model = {eps_lat:.4f}")
print(f"-P_d(0) = {-P_d0:.5f} 1/eV; dn/dmu = {dn_dmu:.5f} 1/eV")
print(f"full W(q=0) = {W_full[0, 0, 0]:.4f} eV")
for lam in (1.0, 0.1):
    length = np.sqrt(eps_lat * a ** 3 / (4 * np.pi * e2 * lam * dn_dmu))
    print(f"screening length, fraction {lam} kept = {length:.2f} angstrom")
print("R/a, W_r (eV), then eps_r R W/e^2 for intraband part")
print("removed, one tenth kept, fully kept:")
for n, Wr, removed, tenth, full in rows:
    print(f"{n}  {Wr:.4f}  {removed:.4f}  {tenth:.4f}  {full:.4f}")
print("OXIDE ESTIMATE")
eps, width, U0, U, V, V_num, mu_s = results[0]
print(f"eps_r = {eps:.1f}, oxygen p electrons per cell = {n_electrons}")
print(f"k_F = {k_F:.4f} 1/angstrom, q_TF = {q_TF:.4f} 1/angstrom")
print(f"mu_s = {mu_s:.4f} 1/angstrom, mu_s sigma = {mu_s * width:.4f}")
print(f"bare U0 = {U0:.3f} eV, screened U = {U:.3f} eV")
print(f"eps_loc = U0/U = {U0 / U:.3f}")
print(f"sqrt(pi) sigma/a = {np.sqrt(np.pi) * width / a:.4f}")
print(f"V = e^2/(eps_r a) = {V:.4f} eV, full integral = {V_num:.4f} eV")
print(f"V/U = {V / U:.4f}")
print(f"U = {U * const.e:.3e} J, V = {V * const.e:.3e} J")
print("eps_r, sigma (angstrom), U (eV), V (eV), V/U:")
for eps, width, U0, U, V, V_num, mu_s in results:
    print(f"{eps:.1f}  {width:.1f}  {U:.3f}  {V:.3f}  {V / U:.3f}")
print("PASS")
```

It prints:

```
e^2 = 14.3996 eV angstrom; Bohr radius = 0.52918 angstrom
lattice constant a = 4.0 angstrom, sigma = 0.5 angstrom
LATTICE MODEL
site energies s, p, c = 0.0, -4.5, 8.0 eV
same-orbital hoppings s, p, c = -0.3, 0.1, -0.2 eV
hoppings s-p, c-p = 1.2, 1.0 eV
kT = 0.15 eV, target filling = 0.6 electrons per cell
grid = 20 x 20 x 20; chemical potential = 0.9192 eV
gap full-target = 2.100 eV
gap target-empty = 4.409 eV
alpha, perturbation formula = 0.35769 angstrom^2/eV
small q used = 0.0125 1/angstrom
alpha, sum at small q [100] = 0.35765 angstrom^2/eV
alpha, sum at small q [111] = 0.35768 angstrom^2/eV
eps_r of lattice model = 2.0113
-P_d(0) = 0.87406 1/eV; dn/dmu = 0.87406 1/eV
full W(q=0) = 1.1441 eV
screening length, fraction 1.0 kept = 0.90 angstrom
screening length, fraction 0.1 kept = 2.85 angstrom
R/a, W_r (eV), then eps_r R W/e^2 for intraband part
removed, one tenth kept, fully kept:
1  1.8678  1.0436  0.2278  0.0010
2  0.9350  1.0448  0.0801  0.0102
3  0.6064  1.0165  0.0177  -0.0007
4  0.4506  1.0070  0.0040  0.0001
5  0.3594  1.0039  0.0011  -0.0001
6  0.2991  1.0027  0.0004  0.0001
OXIDE ESTIMATE
eps_r = 5.0, oxygen p electrons per cell = 18
k_F = 2.0269 1/angstrom, q_TF = 2.2084 1/angstrom
mu_s = 2.4690 1/angstrom, mu_s sigma = 1.2345
bare U0 = 16.248 eV, screened U = 5.694 eV
eps_loc = U0/U = 2.854
sqrt(pi) sigma/a = 0.2216
V = e^2/(eps_r a) = 0.7200 eV, full integral = 0.7207 eV
V/U = 0.1265
U = 9.122e-19 J, V = 1.154e-19 J
eps_r, sigma (angstrom), U (eV), V (eV), V/U:
5.0  0.5  5.694  0.720  0.126
4.0  0.5  6.261  0.900  0.144
6.0  0.5  5.320  0.600  0.113
8.0  0.5  4.859  0.450  0.093
5.0  0.4  8.052  0.720  0.089
5.0  0.6  4.306  0.720  0.167
PASS
```
